# Germanium Donor 1s Levels under [111] Stress: verification in Python

```python
"""Germanium donor 1s levels under uniaxial [111] stress.

Result under test (energies from the centre of gravity of the four levels):
    doublet   Delta - delta
    singlets  delta - Delta +/- 2 sqrt(delta^2 + delta*Delta + Delta^2)
Delta : valley-orbit coupling, matrix element -Delta between any two valleys
delta : Xi_u * T / (9 * C44), T = stress along [111], tension positive
Valley 0 in the arrays is the [111] valley; the other three are equivalent.
Energies are in meV and stresses in MPa unless a name says otherwise.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize, minimize_scalar

HARTREE = const.value("Hartree energy in eV") * 1e3
BOHR = const.value("Bohr radius") * 1e10
KB = const.k / const.e * 1e3

# Rough typical values for phosphorus in germanium
coupling = 0.7
xi_u = 16.0e3
c11, c12, c44 = 130.0e3, 48.0e3, 67.0e3
m_long, m_trans, kappa = 1.6, 0.082, 16.0
stress = -20.0
temperature = 4.2
donors_per_cm3 = 1.0e15
direct_gap_at_L = 2000.0
tilt_degrees = 2.0

valleys = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
axis111 = np.ones(3) / np.sqrt(3)


def valley_energies(T, direction=axis111, xi_d=0.0):
    """Band-edge shifts from Hooke's law and the deformation potentials."""
    stiffness = np.diag([c11 - c12] * 3 + [c44] * 3).astype(float)
    stiffness[:3, :3] += c12
    s = T * np.outer(direction, direction)
    e = np.linalg.solve(stiffness, [s[0, 0], s[1, 1], s[2, 2],
                                    s[1, 2], s[0, 2], s[0, 1]])
    strain = np.array([[e[0], e[5] / 2, e[4] / 2],
                       [e[5] / 2, e[1], e[3] / 2],
                       [e[4] / 2, e[3] / 2, e[2]]])
    n = valleys / np.sqrt(3)
    return xi_d * np.trace(strain) + xi_u * np.einsum(
        "vi,ij,vj->v", n, strain, n)


def matrix(shifts):
    return np.diag(shifts) - coupling * (np.ones((4, 4)) - np.eye(4))


def relative_shifts(d):
    return np.array([3 * d, -d, -d, -d])


def root(d):
    return np.sqrt(d * d + d * coupling + coupling**2)


def formula_levels(d):
    """Lower singlet, upper singlet, doublet."""
    return np.array([d - coupling - 2 * root(d),
                     d - coupling + 2 * root(d), coupling - d])


def formula_weight(d):
    return 0.5 * (1 - (2 * d + coupling) / (2 * root(d)))


def delta_of(T):
    return xi_u * T / (9 * c44)


# Symmetry: average a random Hermitian matrix over the tetrahedral group
rng = np.random.default_rng(4)
random_h = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
random_h = random_h + random_h.conj().T
group = []
for order in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            operation = np.diag(signs) @ np.eye(3, dtype=int)[list(order)]
            P = np.zeros((4, 4))
            for i, v in enumerate(valleys):
                image = operation @ v
                j = np.flatnonzero((valleys == image).all(axis=1))[0]
                P[j, i] = 1
            group.append(P)
assert len(group) == 24
full = sum(P @ random_h @ P.T for P in group) / 24
expected = full[0, 1] * np.ones((4, 4)) + (full[0, 0] - full[0, 1]) * np.eye(4)
assert np.allclose(full, expected, atol=1e-12)
assert np.max(abs(full.imag)) < 1e-12

# With only the symmetry left under stress, the doublet must survive
subgroup = [P for P in group if P[0, 0] == 1]
assert len(subgroup) == 6
reduced = sum(P @ random_h @ P.T for P in subgroup) / 6
assert abs(reduced[0, 1] - reduced[1, 2]) > 1e-3
for vector in (np.array([0, 1, -1, 0]), np.array([0, 1, 1, -2])):
    value = reduced[1, 1] - reduced[1, 2]
    assert np.allclose(reduced @ vector, value * vector, atol=1e-12)

# Valley shifts from elasticity against the closed form
for T in (-35.0, 12.0):
    edges = valley_energies(T, xi_d=-5.0e3)
    common = (-5.0e3 + xi_u / 3) * T / (c11 + 2 * c12)
    assert abs(edges.mean() - common) < 1e-10
    assert np.allclose(edges - edges.mean(), relative_shifts(delta_of(T)),
                       atol=1e-10)

# Levels, valley weight and slope rule against diagonalization
for d in coupling * np.array([-6, -1.3, -0.5, -0.1, 0.2, 1, 5]):
    energy, states = np.linalg.eigh(matrix(relative_shifts(d)))
    low, high, doublet = formula_levels(d)
    assert np.allclose(energy, np.sort([low, high, doublet, doublet]),
                       atol=1e-12)
    assert abs(states[0, 0]**2 - formula_weight(d)) < 1e-12
    assert (high > doublet) == (d > 0)
    h = 1e-4
    up = np.linalg.eigvalsh(matrix(relative_shifts(d + h)))[0]
    down = np.linalg.eigvalsh(matrix(relative_shifts(d - h)))[0]
    assert abs((up - down) / (2 * h) - (4 * formula_weight(d) - 1)) < 1e-6

# Weak stress: no linear ground shift, known curvature and triplet slopes
h = 1e-3 * coupling
e_plus, e_zero, e_minus = [np.linalg.eigvalsh(matrix(relative_shifts(x)))
                           for x in (h, 0.0, -h)]
assert abs((e_plus[0] - e_minus[0]) / (2 * h)) < 1e-5
curvature = (e_plus[0] - 2 * e_zero[0] + e_minus[0]) / h**2
assert abs(curvature * coupling + 1.5) < 1e-4
assert np.allclose((e_plus[1:] - coupling) / h, [-1, -1, 2], atol=2e-3)

# Strong stress limits
big = 1000 * coupling
compressed = np.linalg.eigvalsh(matrix(relative_shifts(-big)))[0]
assert abs(compressed + 3 * big + 0.75 * coupling**2 / big) < 1e-5 * coupling
stretched = np.linalg.eigvalsh(matrix(relative_shifts(big)))[0]
assert abs(stretched + big + 2 * coupling) < 2e-3 * coupling


# Closest approach of the two singlets, found by search
def singlet_gap(d):
    e = np.linalg.eigvalsh(matrix(relative_shifts(d)))
    return e[1] - e[0]


closest = minimize_scalar(singlet_gap, method="bounded",
                          bounds=(-2 * coupling, -0.01 * coupling),
                          options={"xatol": 1e-9})
assert abs(closest.x + coupling / 2) < 1e-5
assert abs(closest.fun - 2 * np.sqrt(3) * coupling) < 1e-10
assert abs(formula_weight(closest.x) - 0.5) < 1e-5


# Variational envelope exp(-sqrt((x^2+y^2)/a^2 + z^2/b^2)), atomic units
def envelope_energy(log_radii):
    a, b = np.exp(log_radii)
    kinetic = (2 / (m_trans * a * a) + 1 / (m_long * b * b)) / 6
    q = np.sqrt(a * a - b * b)
    return HARTREE * (kinetic - np.arcsin(q / a) / (q * kappa))


fit = minimize(envelope_energy, np.log([120.0, 43.0]), method="Nelder-Mead",
               options={"xatol": 1e-9, "fatol": 1e-11, "maxiter": 2000})
assert fit.success
a, b = np.exp(fit.x)
envelope_1s = fit.fun

# The same expectation value by quadrature over real space
x_u, w_u = np.polynomial.legendre.leggauss(120)
x_r, w_r = np.polynomial.legendre.leggauss(300)
r_max = 18 * a
u, wu = (x_u + 1) / 2, w_u / 2
r, wr = (x_r + 1) * r_max / 2, w_r * r_max / 2
U, Rr = np.meshgrid(u, r, indexing="ij")
weights = np.outer(wu, wr) * 4 * np.pi * Rr**2
scale = np.sqrt((1 - U**2) / a**2 + U**2 / b**2)
density = np.exp(-2 * Rr * scale)
local = ((1 - U**2) / (2 * m_trans * a**4 * scale**2)
         + U**2 / (2 * m_long * b**4 * scale**2) - 1 / (kappa * Rr))
direct = HARTREE * np.sum(weights * density * local) / np.sum(weights * density)
assert abs(direct - envelope_1s) < 1e-6
mean_mass = 3 / (2 / m_trans + 1 / m_long)
spherical_1s = -HARTREE * mean_mass / (2 * kappa**2)
assert envelope_1s < spherical_1s

# Worked example
delta = delta_of(stress)
shifts = valley_energies(stress)
shifts = shifts - shifts.mean()
levels, states = np.linalg.eigh(matrix(shifts))
low, high, doublet = formula_levels(delta)
assert np.allclose(levels, [low, high, doublet, doublet], atol=1e-10)
centre = envelope_1s - coupling


def ionization(T):
    edge = valley_energies(T)
    edge = edge - edge.mean()
    return edge.min() - centre - np.linalg.eigvalsh(matrix(edge))[0]


assert abs(ionization(0) - ionization(-1e6) - 3 * coupling) < 1e-3
assert abs(ionization(0) - ionization(1e6) - coupling) < 1e-3


# Excited 2s envelopes: eight-state contact model with hydrogenic amplitudes
def eight_levels(strength, edge):
    amplitude = np.repeat([1.0, 1 / np.sqrt(8)], 4)
    diagonal = np.concatenate([envelope_1s + edge, envelope_1s / 4 + edge])
    return np.linalg.eigvalsh(np.diag(diagonal)
                              - strength * np.outer(amplitude, amplitude))


strength = brentq(lambda g: eight_levels(g, np.zeros(4))[0]
                  - envelope_1s + 4 * coupling, 0.0, 2 * coupling, xtol=1e-13)
mixing = eight_levels(strength, shifts)[:4] - (centre + levels)
assert np.max(abs(mixing[2:])) < 1e-9

# Misaligned stress splits the doublet
angle = np.radians(tilt_degrees)
tilted = np.cos(angle) * axis111 + np.sin(angle) * np.array(
    [-1, -1, 2]) / np.sqrt(6)
tilted_levels = np.linalg.eigvalsh(matrix(
    valley_energies(stress, tilted)))
tilt_split = tilted_levels[3] - tilted_levels[2]
assert tilt_split > 1e-4 > levels[3] - levels[2]

# Other neglected effects, order of magnitude. The hopping is for evenly spaced
# donors only: random ones often have much closer neighbours and hop far more
mass_effect = abs(4 * delta / direct_gap_at_L * envelope_1s)
spacing = donors_per_cm3 ** (-1 / 3) * 1e8
ratio = spacing / (a * BOHR)
hopping = 2 * abs(envelope_1s) * (1 + ratio) * np.exp(-ratio)
boltzmann = np.exp(-(levels - levels[0]) / (KB * temperature))
ground_share = boltzmann[0] / boltzmann.sum()
zero_boltzmann = np.exp(-(e_zero - e_zero[0]) / (KB * temperature))
zero_share = zero_boltzmann[0] / zero_boltzmann.sum()
continuum_stress = envelope_1s / 4 * 9 * c44 / xi_u
edge_there = valley_energies(continuum_stress)
edge_there = edge_there - edge_there.mean()
top_there = np.linalg.eigvalsh(matrix(edge_there))[3]
assert abs(centre + top_there - edge_there[0]) < 1e-9

print("INPUTS (rough, phosphorus in germanium)")
print(f"valley-orbit coupling Delta: {coupling:.2f} meV")
print(f"zero-stress splitting 4 Delta: {e_zero[1] - e_zero[0]:.2f} meV")
print(f"Xi_u: {xi_u / 1e3:.1f} eV")
print(f"C11, C12, C44: {c11/1e3:.0f}, {c12/1e3:.0f}, {c44/1e3:.0f} GPa")
print(f"masses long, trans: {m_long:.2f}, {m_trans:.3f} electron masses")
print(f"dielectric constant: {kappa:.1f}")
print(f"stress: {stress:.1f} MPa; temperature: {temperature:.1f} K")
print("EXAMPLE (levels from their centre of gravity)")
print(f"shear strain e_xy: {stress / (6 * c44):.3e}")
print(f"delta: {delta:.4f} meV")
print(f"valley 1 shift: {shifts[0]:.4f} meV")
print(f"valleys 2-4 shift: {shifts[1]:.4f} meV")
print(f"root R: {root(delta):.4f} meV")
print(f"lower singlet: {levels[0]:.4f} meV = {levels[0]/1e3:.7f} eV")
print(f"upper singlet: {levels[1]:.4f} meV = {levels[1]/1e3:.7f} eV")
print(f"doublet: {levels[2]:.4f} meV = {levels[2]/1e3:.7f} eV")
print(f"gap lower to upper singlet: {levels[1]-levels[0]:.4f} meV")
print(f"gap lower singlet to doublet: {levels[2]-levels[0]:.4f} meV")
print(f"ground-state weight on valley 1: {states[0, 0]**2:.4f}")
print(f"closest singlets at stress: {closest.x*9*c44/xi_u:.2f} MPa")
print(f"closest singlet gap: {closest.fun:.4f} meV")
print("TABLE: MPa, lower, upper, doublet (meV), valley-1 weight")
for T in (-40, -20, -10, 0, 10, 20, 40):
    x = formula_levels(delta_of(T))
    print(f"{T:4d} {x[0]:8.4f} {x[1]:8.4f} {x[2]:8.4f} "
          f"{formula_weight(delta_of(T)):7.4f}")
print("BINDING SCALE (variational)")
print(f"envelope radii a, b: {a*BOHR:.1f}, {b*BOHR:.1f} angstrom")
print(f"anisotropic 1s energy: {envelope_1s:.3f} meV")
print(f"spherical-trial 1s energy: {spherical_1s:.3f} meV")
print(f"ionization energy, no stress: {ionization(0):.3f} meV")
print(f"ionization energy, example: {ionization(stress):.3f} meV")
print("NEGLECTED EFFECTS")
print(f"2s mixing, lower singlet: {mixing[0]:.4f} meV")
print(f"2s mixing, upper singlet: {mixing[1]:.4f} meV")
print(f"doublet split at {tilt_degrees:.0f} deg tilt: {tilt_split:.4f} meV")
print(f"L-point gap used for mass change: {direct_gap_at_L/1e3:.1f} eV")
print(f"strain mass change, energy scale: {mass_effect:.4f} meV")
print(f"donor density: {donors_per_cm3:.1e} cm^-3")
print(f"even donor spacing: {spacing:.0f} angstrom")
print(f"hopping scale at even spacing: {hopping:.1e} meV")
print(f"thermal energy kT: {KB*temperature:.4f} meV")
print(f"ground share of 1s, no stress: {zero_share:.5f}")
print(f"ground share of 1s, example: {ground_share:.5f}")
print(f"doublet enters continuum at: {continuum_stress:.1f} MPa")
print("all tests passed")
```

Printed output:

```
INPUTS (rough, phosphorus in germanium)
valley-orbit coupling Delta: 0.70 meV
zero-stress splitting 4 Delta: 2.80 meV
Xi_u: 16.0 eV
C11, C12, C44: 130, 48, 67 GPa
masses long, trans: 1.60, 0.082 electron masses
dielectric constant: 16.0
stress: -20.0 MPa; temperature: 4.2 K
EXAMPLE (levels from their centre of gravity)
shear strain e_xy: -4.975e-05
delta: -0.5307 meV
valley 1 shift: -1.5920 meV
valleys 2-4 shift: 0.5307 meV
root R: 0.6326 meV
lower singlet: -2.4958 meV = -0.0024958 eV
upper singlet: 0.0345 meV = 0.0000345 eV
doublet: 1.2307 meV = 0.0012307 eV
gap lower to upper singlet: 2.5303 meV
gap lower singlet to doublet: 3.7265 meV
ground-state weight on valley 1: 0.6428
closest singlets at stress: -13.19 MPa
closest singlet gap: 2.4249 meV
TABLE: MPa, lower, upper, doublet (meV), valley-1 weight
 -40  -3.6306   0.1079   1.7614  0.8806
 -20  -2.4958   0.0345   1.2307  0.6428
 -10  -2.1895   0.2589   0.9653  0.4308
   0  -2.1000   0.7000   0.7000  0.2500
  10  -2.1623   1.2929   0.4347  0.1438
  20  -2.3076   1.9690   0.1693  0.0881
  40  -2.7107   3.4335  -0.3614  0.0406
BINDING SCALE (variational)
envelope radii a, b: 64.1, 22.7 angstrom
anisotropic 1s energy: -9.069 meV
spherical-trial 1s energy: -6.374 meV
ionization energy, no stress: 11.869 meV
ionization energy, example: 10.673 meV
NEGLECTED EFFECTS
2s mixing, lower singlet: 0.0026 meV
2s mixing, upper singlet: -0.0049 meV
doublet split at 2 deg tilt: 0.0519 meV
L-point gap used for mass change: 2.0 eV
strain mass change, energy scale: 0.0096 meV
donor density: 1.0e+15 cm^-3
even donor spacing: 1000 angstrom
hopping scale at even spacing: 5.1e-05 meV
thermal energy kT: 0.3619 meV
ground share of 1s, no stress: 0.99869
ground share of 1s, example: 0.99901
doublet enters continuum at: -85.4 MPa
all tests passed
```
